**Contact-line motion of a solid wedge by surface diffusion**

A wedge of initial angle α and equilibrium contact angle θ moves its contact line as x_c = λ(Bt)^(1/4), where B = D_s γ Ω² ν/(kT) and positive x_c means retraction. Here D_s is the surface diffusivity averaged over all surface atoms, γ the surface energy, Ω the atomic volume and ν the number of surface atoms per unit area, counting all of them and not only the mobile adatoms. The program solves the self-similar profile as a boundary-value problem and asserts area conservation, the energy balance, the sign of λ and a lower bound on |λ| for four pairs of angles. It asserts that the near-equilibrium coefficient 2Γ(3/4)/π = 0.7801 agrees with the nonlinear profiles. A time-dependent finite-element evolution that assumes no similarity gives exponents 0.2505 and 0.2503 for a retracting and an advancing wedge, and its values of λ are asserted to match the profiles within 2%. For a film edge with α = 60° and θ = 130°, the wedge law is first off by 5% when (Bt)^(1/4) is 0.27 of the thickness. With rough inputs for a 200 nm gold film at 873 K, the wedge law gives displacements of 25.5, 36.1 and 51.1 nm at 1, 4 and 16 s.

## Numerical verification

```python
"""
Result under test: a solid wedge of initial angle alpha and equilibrium contact
angle theta, evolving by surface diffusion, moves its contact line as
    x_c = lam(alpha, theta) * (B t)**(1/4),   sign(lam) = sign(theta - alpha).
Solid lies at x > 0 above the substrate y = 0; positive x_c means retraction.
Surface law: normal velocity = -B * d2(curvature)/ds2, s = arclength.
psi = tangent angle, curvature = dpsi/ds, B = Ds*gamma*Omega^2*nu/(kT).
Scaled variables are lengths divided by (B t)**(1/4).
The similarity boundary-value problem is compared with a time-dependent
parametric finite-element evolution that assumes no similarity.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp, simpson
from scipy.linalg import solve_banded
from scipy.special import gamma as gamma_function


def similarity_profile(alpha, theta, length=20.0):
    """Scaled steady profile; state = x, y, psi, curvature, its derivative."""
    s = np.linspace(0.0, length, 101)
    state = np.vstack([s*np.cos(alpha), s*np.sin(alpha),
                       np.full_like(s, alpha), 0*s, 0*s])

    def rhs(_, u):
        x, y, psi, k, j = u
        return np.vstack([np.cos(psi), np.sin(psi), k, j,
                          (x*np.sin(psi) - y*np.cos(psi))/4])

    stages = max(1, int(np.ceil(abs(theta - alpha)/0.3)))
    for angle in np.linspace(alpha, theta, stages + 1)[1:]:
        def boundary(a, b, angle=angle):
            return np.array([a[1], a[2] - angle, a[4], b[2] - alpha,
                             b[0]*np.sin(alpha) - b[1]*np.cos(alpha)])
        sol = solve_bvp(rhs, boundary, s, state, tol=1e-6, max_nodes=20000)
        assert sol.success, sol.message
        s, state = sol.x, sol.y
    return sol


def evolve(points, theta, t_end, rate=0.006):
    """Surface diffusion with B = 1; far end fixed; returns t and x_c(t)."""
    X = points.copy()
    n = len(X) - 1
    spacing = np.mean(np.hypot(*np.diff(X, axis=0).T))
    t, times, positions = 0.0, [], []
    while t < t_end:
        tau = max(rate*t, 0.05*spacing**4)
        d = np.diff(X, axis=0)
        c = 1/np.hypot(d[:, 0], d[:, 1])
        half_normal = np.column_stack([-d[:, 1], d[:, 0]])/2
        N = np.zeros((n + 1, 2))
        N[:-1] += half_normal
        N[1:] += half_normal
        diag = np.zeros(n + 1)
        diag[:-1] += c
        diag[1:] += c
        # unknowns per node: x, y, curvature; three bands on either side
        ab = np.zeros((7, 3*(n + 1)))
        ab[3, 0::3] = diag
        ab[3, 1::3] = diag
        ab[3, 2::3] = -tau*diag
        ab[0, 3::3] = -c
        ab[0, 4::3] = -c
        ab[0, 5::3] = tau*c
        ab[6, 0:-3:3] = -c
        ab[6, 1:-3:3] = -c
        ab[6, 2:-3:3] = tau*c
        ab[1, 2::3] = N[:, 0]
        ab[2, 2::3] = N[:, 1]
        ab[5, 0::3] = N[:, 0]
        ab[4, 1::3] = N[:, 1]
        b = np.zeros(3*(n + 1))
        b[2::3] = np.sum(N*X, axis=1)
        b[0] = -np.cos(theta)
        # contact node stays on the substrate
        ab[0, 4] = ab[2, 2] = 0.0
        ab[3, 1] = 1.0
        b[1] = 0.0
        # far node is fixed
        ab[6, 3*n - 3] = ab[1, 3*n + 2] = 0.0
        ab[6, 3*n - 2] = ab[2, 3*n + 2] = 0.0
        ab[3, 3*n] = ab[3, 3*n + 1] = 1.0
        b[3*n], b[3*n + 1] = X[n]
        u = solve_banded((3, 3), ab, b)
        X = np.column_stack([u[0::3], u[1::3]])
        t += tau
        times.append(t)
        positions.append(X[0, 0])
    return np.array(times), np.array(positions)


deg = np.pi/180

# Near-equilibrium coefficient: closed form against the nonlinear problem
C = 2*gamma_function(0.75)/np.pi
a0, delta = 60*deg, 0.02
lam_up = similarity_profile(a0, a0 + delta).y[0, 0]
lam_down = similarity_profile(a0, a0 - delta).y[0, 0]
C_numeric = (lam_up - lam_down)/(2*delta)*np.sin(a0)
assert abs(C_numeric/C - 1) < 2e-3
print(f"Linear coefficient 2Gamma(3/4)/pi: {C:.5f}")
print(f"Same from nonlinear profiles: {C_numeric:.5f}")

# Finite angles: area, energy balance, sign and lower bound
print("alpha theta (deg) | lambda | linear estimate | energy e | bound on |lambda|")
lam = {}
profiles = {}
for a_deg, th_deg in [(60, 130), (60, 90), (90, 60), (60, 30)]:
    a, th = a_deg*deg, th_deg*deg
    sol = similarity_profile(a, th)
    s = np.linspace(0, sol.x[-1], 20001)
    x, y, psi, k, j = sol.sol(s)
    lam0 = x[0]
    area = simpson(y*np.cos(psi) - x*np.sin(psi), x=s)/2
    dissipation = 4*simpson(j**2, x=s)
    energy = s[-1] - np.hypot(x[-1], y[-1]) + lam0*np.cos(th)
    bound = dissipation/abs(np.cos(a) - np.cos(th))
    assert abs(area) < 1e-4
    assert abs(energy + dissipation) < 1e-4
    assert lam0*(th - a) > 0 and abs(lam0) >= bound
    assert np.all(y[1:] > 0)
    lam[a_deg, th_deg] = lam0
    profiles[a_deg, th_deg] = np.max(np.abs(k))
    print(f"{a_deg:4d} {th_deg:4d} | {lam0:.4f} | {C*(th-a)/np.sin(a):.4f}"
          f" | {energy:.4f} | {bound:.4f}")

alpha, theta = 60*deg, 130*deg
lam_main = lam[60, 130]
shift = abs(similarity_profile(alpha, theta, 15.0).y[0, 0] - lam_main)
assert shift < 1e-3
print(f"Shift of lambda, domain length 20 to 15: {shift:.1e}")

# Time-dependent wedges, with no similarity assumed
for a_deg, th_deg in [(60, 130), (90, 60)]:
    s = np.linspace(0, 16, 401)
    ray = np.column_stack([s*np.cos(a_deg*deg), s*np.sin(a_deg*deg)])
    t, xc = evolve(ray, th_deg*deg, 1.0)
    late = t > 0.01
    exponent = np.polyfit(np.log(t[late]), np.log(np.abs(xc[late])), 1)[0]
    lam_evolved = xc[-1]/t[-1]**0.25
    assert abs(exponent - 0.25) < 0.01
    assert abs(lam_evolved/lam[a_deg, th_deg] - 1) < 0.02
    print(f"Evolution {a_deg}->{th_deg} deg: exponent {exponent:.4f},"
          f" lambda {lam_evolved:.4f}")

# Film edge of unit thickness: same lower corner, flat top
edge_length, step = 1/np.sin(alpha), 0.014
n_edge = int(round(edge_length/step))
e = np.linspace(0, edge_length, n_edge + 1)
edge = np.column_stack([e*np.cos(alpha), e*np.sin(alpha)])
flat_x = edge[-1, 0] + np.linspace(0, 13, int(13/step) + 1)[1:]
film = np.vstack([edge, np.column_stack([flat_x, np.ones_like(flat_x)])])
t_film, x_film = evolve(film, theta, 1.2**4)
reach = t_film**0.25
ratio = x_film/(lam_main*reach)


def film_ratio(q):
    return np.interp(q, reach, ratio)


assert abs(film_ratio(0.12) - 1) < 0.03
assert abs(ratio[-1] - 1) > 0.10
print("(Bt)^(1/4)/H | film displacement / wedge law")
for q in (0.12, 0.2, 0.3, 0.5, 0.8, 1.2):
    print(f"  {q:.2f} | {film_ratio(q):.3f}")
outside = (reach > 0.12) & (np.abs(ratio - 1) > 0.05)
q_limit = reach[np.argmax(outside)]
print(f"First 5% departure at (Bt)^(1/4)/H = {q_limit:.3f}")

# Gold on silica, rough typical inputs in SI units
T, Ds, surface_energy, lattice, H = 873.0, 1e-12, 1.3, 0.408e-9, 200e-9
kT = const.k*T
Omega = lattice**3/4
nu = Omega**(-2/3)
B = Ds*surface_energy*Omega**2*nu/kT
cap_length = surface_energy*Omega/kT
print(f"Inputs: T {T:.0f} K, Ds {Ds*1e4:.0e} cm2/s, gamma {surface_energy} J/m2")
print(f"Inputs: lattice constant {lattice*1e9:.3f} nm, H {H*1e9:.0f} nm")
print(f"Atomic volume: {Omega*1e27:.5f} nm3; site density: {nu*1e-18:.2f} nm^-2")
print(f"B: {B*1e36:.3e} nm4/s")
print(f"Thickness time H^4/B: {H**4/B:.0f} s")
print(f"Time of first 5% departure: {(q_limit*H)**4/B:.1f} s")
print(f"Capillary length gamma*Omega/kT: {cap_length*1e9:.2f} nm")
kmax = profiles[60, 130]
print(f"Largest scaled curvature: {kmax:.3f}")
print("t (s) | (Bt)^(1/4) nm | x_c nm | wedge speed nm/s | film/wedge | Gibbs-Thomson")
for time in (1.0, 4.0, 16.0):
    ell = (B*time)**0.25
    xc = lam_main*ell
    print(f"{time:4.0f} | {ell*1e9:.2f} | {xc*1e9:.2f} | {xc*1e9/(4*time):.3f}"
          f" | {film_ratio(ell/H):.3f} | {cap_length*kmax/ell:.3f}")

# Neglected effects, from rough inputs
eps = 0.01
phi = np.linspace(0, 2*np.pi, 20001)
gam = 1 + eps*np.cos(4*phi)
slope = np.gradient(gam, phi, edge_order=2)
stiffness = gam + np.gradient(slope, phi, edge_order=2)
stiff_change = np.max(np.abs(stiffness[5:-5] - 1))
tilt = np.max(np.abs(np.arctan(slope/gam)))
lam_tilt = similarity_profile(alpha, theta + tilt).y[0, 0]
print(f"Anisotropy amplitude {eps:.0%}: stiffness change {stiff_change:.1%}")
print(f"  wedge displacement change through B: {(1+stiff_change)**0.25-1:.1%}")
print(f"  torque tilt {tilt/deg:.2f} deg: lambda change {lam_tilt/lam_main-1:.1%}")
stress, modulus = 100e6, 80e9
ell16 = (B*16)**0.25
elastic = stress**2/(2*modulus)/(surface_energy*kmax/ell16)
print(f"Stress {stress/1e6:.0f} MPa, modulus {modulus/1e9:.0f} GPa:"
      f" elastic/capillary at 16 s {elastic:.1e}")
pressure = 1e-10
mass = 197*const.atomic_mass
loss = pressure*Omega/np.sqrt(2*np.pi*mass*kT)*16
print(f"Vapour pressure {pressure:.0e} Pa: evaporated in 16 s {loss*1e9:.1e} nm")
print(f"Tenfold Ds multiplies wedge displacement by {10**0.25:.3f}")
print("OK")
```

Running it gives:

```
Linear coefficient 2Gamma(3/4)/pi: 0.78012
Same from nonlinear profiles: 0.78015
alpha theta (deg) | lambda | linear estimate | energy e | bound on |lambda|
  60  130 | 0.9751 | 1.1005 | -0.6670 | 0.5837
  60   90 | 0.4404 | 0.4717 | -0.1366 | 0.2731
  90   60 | -0.4134 | -0.4085 | -0.1192 | 0.2383
  60   30 | -0.5271 | -0.4717 | -0.0999 | 0.2731
Shift of lambda, domain length 20 to 15: 2.5e-06
Evolution 60->130 deg: exponent 0.2505, lambda 0.9745
Evolution 90->60 deg: exponent 0.2503, lambda -0.4132
(Bt)^(1/4)/H | film displacement / wedge law
  0.12 | 0.996
  0.20 | 1.021
  0.30 | 0.908
  0.50 | 0.777
  0.80 | 0.972
  1.20 | 1.377
First 5% departure at (Bt)^(1/4)/H = 0.271
Inputs: T 873 K, Ds 1e-08 cm2/s, gamma 1.3 J/m2
Inputs: lattice constant 0.408 nm, H 200 nm
Atomic volume: 0.01698 nm3; site density: 15.14 nm^-2
B: 4.707e+05 nm4/s
Thickness time H^4/B: 3399 s
Time of first 5% departure: 18.5 s
Capillary length gamma*Omega/kT: 1.83 nm
Largest scaled curvature: 0.690
t (s) | (Bt)^(1/4) nm | x_c nm | wedge speed nm/s | film/wedge | Gibbs-Thomson
   1 | 26.19 | 25.54 | 6.385 | 0.995 | 0.048
   4 | 37.04 | 36.12 | 2.257 | 1.020 | 0.034
  16 | 52.39 | 51.08 | 0.798 | 0.964 | 0.024
Anisotropy amplitude 1%: stiffness change 15.0%
  wedge displacement change through B: 3.6%
  torque tilt 2.29 deg: lambda change 3.1%
Stress 100 MPa, modulus 80 GPa: elastic/capillary at 16 s 3.7e-03
Vapour pressure 1e-10 Pa: evaporated in 16 s 1.7e-07 nm
Tenfold Ds multiplies wedge displacement by 1.778
OK
```
